# Yukawa and erfc screening: multipole expansion and uniform-gas exchange: verification in Python

```python
"""Yukawa multipole expansion and uniform-gas exchange attenuation.

Result under test (Hartree atomic units):
  exp(-lam*r12)/r12 = lam * sum_l (2l+1) i_l(lam*r<) k_l(lam*r>) P_l(cos g),
with k_0(x) = exp(-x)/x.  F = screened / Coulomb exchange energy of the
unpolarized uniform gas, for Yukawa screening exp(-lam*r) and for erfc(om*r).
The ratio lam/om that makes both F equal lies between 2/sqrt(pi) and 2 and
depends on density, so lam = 3*om/2 is a compromise and not an identity.
Symbols: kf Fermi wave number, x = om/kf, sig = lam/kf, rs density radius.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import (erf, erfc, eval_legendre, spherical_in,
                           spherical_jn, spherical_kn)

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def k_mod(l, x, derivative=False):
    """Decaying function normalized to k_0 = exp(-x)/x."""
    return 2 / np.pi * spherical_kn(l, x, derivative)


def multipole(l, lam, r_small, r_large):
    """Whole coefficient of P_l, including the factor 2l+1."""
    return (lam * (2 * l + 1) * spherical_in(l, lam * r_small)
            * k_mod(l, lam * r_large))


def f_yukawa(sig):
    log_term = np.log1p(4 / sig**2)
    return (1 - 4 / 3 * sig * np.arctan(2 / sig) - sig**2 / 6
            + sig**2 / 2 * (1 + sig**2 / 12) * log_term)


def f_erfc(x):
    gauss = np.exp(-1 / x**2)
    return 1 - 4 / 3 * (np.sqrt(np.pi) * x * erf(1 / x) - 1.5 * x**2
                        + x**4 / 2 + (x**2 - x**4 / 2) * gauss)


def matched_ratio(x):
    """lam/om that gives equal exchange energies at x = om/kf."""
    return brentq(lambda c: f_yukawa(c * x) - f_erfc(x), 1.0, 2.1,
                  xtol=1e-13)


def fermi_wave_number(rs):
    return (9 * np.pi / 4) ** (1 / 3) / rs


# ---- multipoles: projection of the kernel by quadrature -----------------
nodes, weights = np.polynomial.legendre.leggauss(100)


def projected(l, screening, r_small, r_large):
    dist = np.sqrt(r_small**2 + r_large**2 - 2 * r_small * r_large * nodes)
    return (2 * l + 1) / 2 * np.sum(
        weights * eval_legendre(l, nodes) * screening(dist) / dist)


for lam_test in (0.165, 1.3):
    for l in range(6):
        direct = projected(l, lambda r: np.exp(-lam_test * r), 1.0, 2.0)
        assert abs(direct / multipole(l, lam_test, 1.0, 2.0) - 1) < 1e-9
for l in range(6):
    arg = 0.9
    wronskian = (spherical_in(l, arg) * k_mod(l, arg, True)
                 - spherical_in(l, arg, True) * k_mod(l, arg))
    assert abs(wronskian * arg**2 + 1) < 1e-10
    # Coulomb limit; the largest relative correction is lam*r> = 2e-5
    coulomb = 1.0**l / 2.0 ** (l + 1)
    assert abs(multipole(l, 1e-5, 1.0, 2.0) / coulomb - 1) < 1e-4


def separability_defect(l, screening):
    """Relative 2x2 determinant; zero if the multipole is one product."""
    a = np.array([[projected(l, screening, rs_, rl_) for rl_ in (1.5, 2.5)]
                  for rs_ in (0.5, 1.0)])
    return 1 - a[0, 1] * a[1, 0] / (a[0, 0] * a[1, 1])


defects = []
for l in range(3):
    defect_yuk = separability_defect(l, lambda r: np.exp(-0.75 * r))
    defect_erfc = separability_defect(l, lambda r: erfc(0.5 * r))
    assert abs(defect_yuk) < 1e-10
    assert abs(defect_erfc) > 1e-4
    defects.append((l, defect_yuk, defect_erfc))

# ---- attenuation: real-space integral against closed forms --------------


def f_real_space(screening, upper):
    value, _ = quad(lambda z: 4 * screening(z) * spherical_jn(1, z)**2 / z,
                    0, upper, limit=2000, epsabs=1e-11, epsrel=1e-10)
    return value


for x in (0.12, 0.5, 2.0):
    sig = 1.5 * x
    real_yuk = f_real_space(lambda z: np.exp(-sig * z), 40 / sig)
    real_erfc = f_real_space(lambda z: erfc(x * z), 6 / x)
    assert abs(real_yuk - f_yukawa(sig)) < 1e-8
    assert abs(real_erfc - f_erfc(x)) < 1e-8
# the Coulomb integral is cut at z = 200; the missing tail is about 1/200^2
assert abs(f_real_space(lambda z: 1.0, 200.0) - 1) < 1e-4

# ---- worked parameters and absolute energy from the Fock self-energy ----
omega = 0.11
lam = 1.5 * omega
alpha = 0.25
kf2 = fermi_wave_number(2.0)
eps2 = -3 * kf2 / (4 * np.pi)
y_nodes, y_weights = np.polynomial.legendre.leggauss(200)
y = (y_nodes + 1) / 2
wy = y_weights / 2
y1, y2 = np.meshgrid(y, y, indexing="ij")
s2 = (lam / kf2) ** 2
logs = np.log(((y1 + y2)**2 + s2) / ((y1 - y2)**2 + s2))
self_energy = -kf2 / (2 * np.pi * y) * ((y2 * logs) @ wy)
eps_fock = 0.5 * 3 * np.sum(wy * y**2 * self_energy)
assert abs(eps_fock - eps2 * f_yukawa(lam / kf2)) < 1e-8

# ---- bounds, limits and monotonic change of the matched ratio -----------
t = np.linspace(0.01, 5, 500)
assert np.all(erfc(t) < np.exp(-2 * t / np.sqrt(np.pi)))
assert np.all(1 - np.exp(-t) > t / (1 + t))
x_scan = np.geomspace(0.001, 10, 80)
ratios = np.array([matched_ratio(x) for x in x_scan])
low_bound = 2 / np.sqrt(np.pi)
assert np.all(ratios > low_bound) and np.all(ratios < 2)
assert np.all(np.diff(ratios) > 0)
assert abs(ratios[0] - low_bound) < 0.01 and abs(ratios[-1] - 2) < 0.01
# leading laws; next terms at small argument are of relative order x for
# erfc and x*log(x) for Yukawa, and at large argument 1/x^2 for both
assert abs((1 - f_erfc(1e-3)) / (4 * np.sqrt(np.pi) / 3 * 1e-3) - 1) < 0.01
assert abs((1 - f_yukawa(1e-3)) / (2 * np.pi / 3 * 1e-3) - 1) < 0.01
assert abs(f_erfc(10.0) * 9 * 10.0**2 - 1) < 0.01
assert abs(f_yukawa(20.0) * 9 * 20.0**2 / 4 - 1) < 0.01

# ---- quality of a constant ratio over all densities ---------------------
x_cross = brentq(lambda x: f_yukawa(1.5 * x) - f_erfc(x), 0.05, 5)
x_fine = np.geomspace(1e-3, 20, 20000)
f_erfc_fine = f_erfc(x_fine)


def deviation(c):
    return f_yukawa(c * x_fine) - f_erfc_fine


dev = deviation(1.5)
i_min, i_max = np.argmin(dev), np.argmax(dev)
best = brentq(lambda c: deviation(c).max() + deviation(c).min(), 1.14, 1.99)
best_error = np.abs(deviation(best)).max()
assert best_error < np.abs(dev).max()
for other in (best - 0.02, best + 0.02):
    assert np.abs(deviation(other)).max() > best_error

# ---- output -------------------------------------------------------------
print(f"omega = {omega:.3f} 1/bohr, lambda = 1.5 omega = {lam:.3f} 1/bohr")
r_small, r_large, cosg = 1.0, 2.0, np.cos(np.pi / 3)
r12 = np.sqrt(r_small**2 + r_large**2 - 2 * r_small * r_large * cosg)
exact = np.exp(-lam * r12) / r12
print(f"r< = {r_small:.1f} bohr, r> = {r_large:.1f} bohr, angle 60 deg,"
      f" r12 = {r12:.6f} bohr")
print(f"direct exp(-lambda r12)/r12 = {exact:.8f} 1/bohr")
total = 0.0
for l in range(31):
    total += multipole(l, lam, r_small, r_large) * eval_legendre(l, cosg)
    if l < 3:
        print(f"l={l}: i_l = {spherical_in(l, lam * r_small):.8f},"
              f" k_l = {k_mod(l, lam * r_large):.6f}")
    if l in (0, 1, 2, 4, 8, 16, 30):
        print(f"partial sum to l={l}: {total:.8f} 1/bohr")
assert abs(total - exact) < 1e-8
print("separability defect (r< 0.5, 1.0; r> 1.5, 2.5 bohr;"
      " lambda 0.75, omega 0.5 1/bohr):")
for l, d_yuk, d_erfc in defects:
    print(f"l={l}: |Yukawa| below 1e-10: {abs(d_yuk) < 1e-10},"
          f" erfc {d_erfc:.5f}")
print("rs/bohr  kF*bohr  omega/kF  F_erfc  F_Yuk(1.5)  F_Yuk-F_erfc"
      "  lambda*/omega")
for rs in (1.0, 2.0, 4.0, 10.0):
    kf = fermi_wave_number(rs)
    fe, fy = f_erfc(omega / kf), f_yukawa(lam / kf)
    print(f"{rs:5.1f}  {kf:.5f}  {omega / kf:.5f}  {fe:.5f}  {fy:.5f}"
          f"  {fy - fe:+.5f}  {matched_ratio(omega / kf):.4f}")
print(f"bounds on lambda*/omega: {low_bound:.5f} and {2.0:.5f}")
print(f"lambda*/omega at omega/kF = 0.001: {ratios[0]:.5f}")
print(f"lambda*/omega at omega/kF = 10: {ratios[-1]:.5f}")
kf_cross = omega / x_cross
print(f"ratio 3/2 exact at omega/kF = {x_cross:.5f}")
print(f"  there kF = {kf_cross:.5f} 1/bohr,"
      f" rs = {fermi_wave_number(1.0) / kf_cross:.3f} bohr,"
      f" F = {f_erfc(x_cross):.5f}")
print(f"ratio 3/2: lowest F_Yuk-F_erfc = {dev[i_min]:+.5f}"
      f" at omega/kF = {x_fine[i_min]:.3f}")
print(f"ratio 3/2: highest F_Yuk-F_erfc = {dev[i_max]:+.5f}"
      f" at omega/kF = {x_fine[i_max]:.3f}")
print(f"minimax constant ratio = {best:.4f},"
      f" largest |error| = {best_error:.5f}")
fe2, fy2 = f_erfc(omega / kf2), f_yukawa(lam / kf2)
print(f"rs=2: Coulomb exchange per electron = {eps2:.6f} hartree")
print(f"rs=2: erfc exchange = {eps2 * fe2:.6f} hartree")
print(f"rs=2: Yukawa exchange = {eps2 * fy2:.6f} hartree")
print(f"rs=2: Yukawa exchange from Fock self-energy = {eps_fock:.6f} hartree")
mismatch = alpha * eps2 * (fy2 - fe2)
print(f"rs=2: mismatch energy, alpha = {alpha:.2f}: {mismatch:.6f} hartree"
      f" = {mismatch * HARTREE_EV:.4f} eV")
print("tests ok")
```

It prints:

```
omega = 0.110 1/bohr, lambda = 1.5 omega = 0.165 1/bohr
r< = 1.0 bohr, r> = 2.0 bohr, angle 60 deg, r12 = 1.732051 bohr
direct exp(-lambda r12)/r12 = 0.43383347 1/bohr
l=0: i_l = 1.00454368, k_l = 2.178557
partial sum to l=0: 0.36109515 1/bohr
l=1: i_l = 0.05514988, k_l = 8.780244
partial sum to l=1: 0.48094193 1/bohr
l=2: i_l = 0.00181853, k_l = 81.998956
partial sum to l=2: 0.46556416 1/bohr
partial sum to l=4: 0.42950017 1/bohr
partial sum to l=8: 0.43413744 1/bohr
partial sum to l=16: 0.43383285 1/bohr
partial sum to l=30: 0.43383347 1/bohr
separability defect (r< 0.5, 1.0; r> 1.5, 2.5 bohr; lambda 0.75, omega 0.5 1/bohr):
l=0: |Yukawa| below 1e-10: True, erfc 0.10399
l=1: |Yukawa| below 1e-10: True, erfc 0.05746
l=2: |Yukawa| below 1e-10: True, erfc 0.02880
rs/bohr  kF*bohr  omega/kF  F_erfc  F_Yuk(1.5)  F_Yuk-F_erfc  lambda*/omega
  1.0  1.91916  0.05732  0.87111  0.84691  -0.02420  1.2339
  2.0  0.95958  0.11463  0.75526  0.72744  -0.02782  1.3102
  4.0  0.47979  0.22927  0.56146  0.55011  -0.01135  1.4427
 10.0  0.19192  0.57317  0.23154  0.27057  +0.03904  1.7276
bounds on lambda*/omega: 1.12838 and 2.00000
lambda*/omega at omega/kF = 0.001: 1.13231
lambda*/omega at omega/kF = 10: 1.99850
ratio 3/2 exact at omega/kF = 0.28441
  there kF = 0.38676 1/bohr, rs = 4.962 bohr, F = 0.48528
ratio 3/2: lowest F_Yuk-F_erfc = -0.02809 at omega/kF = 0.101
ratio 3/2: highest F_Yuk-F_erfc = +0.04308 at omega/kF = 0.742
minimax constant ratio = 1.5509, largest |error| = 0.03504
rs=2: Coulomb exchange per electron = -0.229083 hartree
rs=2: erfc exchange = -0.173016 hartree
rs=2: Yukawa exchange = -0.166644 hartree
rs=2: Yukawa exchange from Fock self-energy = -0.166644 hartree
rs=2: mismatch energy, alpha = 0.25: 0.001593 hartree = 0.0434 eV
tests ok
```
